# Critical crystallite radius of a bulk-metastable hafnia phase

## 1. Equal molar volumes

Let phase S be stable in bulk and phase T metastable. In hafnia S is the monoclinic phase, and T may be the tetragonal one. Suppose first that both have the same molar volume $V$. A sphere of radius $r$ then holds the same amount of matter in either phase,

$$n=\frac{4\pi r^3}{3V}.$$

Converting it from S to T costs the bulk Gibbs energy $n\,\Delta g$, where $\Delta g=g_T-g_S>0$ per mole. It also replaces the surface energy $4\pi r^2\gamma_S$ by $4\pi r^2\gamma_T$. The total change is

$$G_T-G_S=\frac{4\pi r^3}{3V}\,\Delta g-4\pi r^2(\gamma_S-\gamma_T).$$

If $\gamma_T<\gamma_S$, the surface term is a saving. The cost grows as $r^3$ and the saving as $r^2$, so the saving wins in small crystallites. Dividing by the positive factor $4\pi r^2$ shows that the change is negative when

$$r<\frac{3V(\gamma_S-\gamma_T)}{\Delta g}.$$

The worked example uses round model parameters, which are not data for hafnia: $\gamma_S=1.5$ and $\gamma_T=1.2\ \mathrm{J/m^2}$, and $\Delta g=8.5\ \mathrm{kJ/mol}$. With $V=20\ \mathrm{cm^3/mol}$ for both phases, the limit is

$$\frac{3(20\times10^{-6})(0.3)}{8500}\ \mathrm{m}=2.12\ \mathrm{nm}.$$

When the molar volumes differ, the crystallite changes its radius on transforming, and "the same radius" no longer means "the same matter". The rest of this appendix deals with that case.

## 2. Conventions and assumptions

One mole means one mole of HfO$_2$ formula units, for $g_i$ and $V_i$ alike. The $g_i$ are bulk Gibbs energies at the given temperature and ambient pressure. The $\gamma_i$ are surface energies per unit area in the actual surroundings, which are the same for both phases.

Each crystallite is a single phase of fixed composition, isolated and free to change volume. The $\gamma_i$ do not depend on size, and the $V_i$ are those of the unstrained bulk; Section 9 estimates the effect of strain. The shape is a sphere until Section 8. The comparison is between equilibrium energies, so it says nothing about how fast a crystallite transforms.

## 3. Derivation for unequal molar volumes

The quantity conserved in the transformation is the amount $n$. In phase $i$ the crystallite has volume $nV_i$ and radius

$$r_i=\left(\frac{3nV_i}{4\pi}\right)^{1/3}.$$

Its area is therefore

$$A_i=4\pi r_i^2=4\pi\left(\frac{3}{4\pi}\right)^{2/3}(nV_i)^{2/3}=(36\pi)^{1/3}(nV_i)^{2/3}.$$

The last prefactor follows by cubing: $(4\pi)^3(3/4\pi)^2=9\cdot4\pi=36\pi$.

The total Gibbs energy is $G_i=ng_i+\gamma_iA_i$. Subtracting the two phases at equal $n$ gives

$$G_T-G_S=n\,\Delta g-B\,n^{2/3},$$

$$B=(36\pi)^{1/3}\left(\gamma_SV_S^{2/3}-\gamma_TV_T^{2/3}\right).$$

To read off the sign, take out the positive factor $n^{2/3}$:

$$G_T-G_S=n^{2/3}\left(\Delta g\,n^{1/3}-B\right).$$

If $B>0$, this is negative for $n<n_c$ and positive for $n>n_c$, with

$$n_c^{1/3}=\frac{B}{\Delta g}.$$

If $B\le0$, it is positive for every $n>0$, and T is stable at no size.

The critical radius, measured on the crystallite in phase T, is

$$r_c=\left(\frac{3V_T}{4\pi}\right)^{1/3}\frac{B}{\Delta g}.$$

The numerical factors combine to $(3/4\pi)^{1/3}(36\pi)^{1/3}=27^{1/3}=3$, so that

$$\boxed{\,r_c=\frac{3V_T^{1/3}\left(\gamma_SV_S^{2/3}-\gamma_TV_T^{2/3}\right)}{\Delta g}\,}$$

Taking $V_T^{2/3}$ out of the bracket gives a form that is convenient for computation:

$$r_c=\frac{3V_T}{\Delta g}\left[\gamma_S\left(\frac{V_S}{V_T}\right)^{2/3}-\gamma_T\right].$$

The same matter in phase S has radius $r_c(V_S/V_T)^{1/3}$. A measured radius must be compared with the value for the phase in which it was measured.

**Numbers.** Let $V_S=21$ and $V_T=20\ \mathrm{cm^3/mol}$, so that T is the denser phase. Then $(V_S/V_T)^{2/3}=1.0331$, and

$$r_c=\frac{3(20\times10^{-6})}{8500}\,(1.5\times1.0331-1.2)\ \mathrm{m}=2.47\ \mathrm{nm}.$$

This is a diameter of 4.94 nm. The same matter as S has a radius of 2.51 nm. A direct numerical search for the zero of $G_T-G_S$ gives the same $r_c$.

The balance can be checked per mole. Since $A_i/(nV_i)=3/r_i$, the surface term is $3\gamma_iV_i/r_i$. At the critical size it is 37.68 kJ/mol in S and 29.18 kJ/mol in T. The difference, 8.50 kJ/mol, equals $\Delta g$. Each surface term is several times larger than $\Delta g$, so the result rests on a difference of large quantities. Raising $\gamma_T$ by $0.1\ \mathrm{J/m^2}$ lowers $r_c$ by $3V_T(0.1\ \mathrm{J/m^2})/\Delta g=0.71$ nm, or 29 % of its value.

The critical crystallite holds about 1900 formula units. A continuum description with size-independent $\gamma_i$ is an approximation at this size, and the later digits of $r_c$ are useful for checking an implementation, not as a prediction.

## 4. Lower surface energy is not the criterion

The condition $B>0$ is

$$\frac{\gamma_T}{\gamma_S}<\left(\frac{V_S}{V_T}\right)^{2/3}.$$

What must be lower in T is the product $\gamma V^{2/3}$, which is proportional to the surface energy of a given amount of matter. A phase can lower that energy through a smaller $\gamma$ or through a smaller area.

If T is denser, a lower $\gamma_T$ is not necessary. In the example the ratio $\gamma_T/\gamma_S$ may be as large as 1.033. With $\gamma_T=\gamma_S=1.5\ \mathrm{J/m^2}$ the formula still gives a positive radius, 0.35 nm. Because $n_c\propto r_c^3$ at fixed $V_T$, that sphere would hold about five formula units. The case settles the logic of the criterion, but the model cannot be trusted at such a size.

If T is bulkier, a lower $\gamma_T$ is not sufficient. Take $\gamma_T=1.45\ \mathrm{J/m^2}$ and $V_T=23\ \mathrm{cm^3/mol}$, with S unchanged. The ratio of surface energies is 0.967, but it would have to be below 0.941. The larger area outweighs the lower energy per area, and T is stable at no size.

## 5. Small volume mismatch

Write $V_S=V_T(1+\delta)$ and hold $V_T$ fixed. The binomial series is

$$(1+\delta)^{2/3}=1+\frac{2}{3}\delta-\frac{1}{9}\delta^2+\dots$$

Inserting it in the second form of $r_c$ gives, to first order,

$$r_c\simeq\frac{3V_T}{\Delta g}\left[\gamma_S-\gamma_T+\frac{2}{3}\gamma_S\delta\right].$$

The leading omitted term is $-V_T\gamma_S\delta^2/(3\Delta g)$. For $\delta=0.05$ the bracket is $0.30+0.05=0.35\ \mathrm{J/m^2}$, and the radius is 2.471 nm, against 2.468 nm from the full formula.

A volume mismatch of 5 % has raised the critical radius from 2.12 to 2.47 nm, by about 17 % of the equal-volume value. The reason is visible in the bracket: the mismatch multiplies the whole of $\gamma_S$, and the result is added to the much smaller difference $\gamma_S-\gamma_T$. The closer the two surface energies are, the larger is the relative effect of the volumes on $r_c$.

## 6. Two comparisons that answer other questions

**Equal radius.** The molar Gibbs energy of a sphere of phase $i$ is $g_i+3\gamma_iV_i/r_i$. Setting the two values equal at a common radius gives

$$r_{\rm eq}=\frac{3(\gamma_SV_S-\gamma_TV_T)}{\Delta g}.$$

Two spheres of equal radius contain different amounts of matter if $V_S\ne V_T$, so neither can turn into the other. To find the resulting error, subtract $r_c$. The terms in $\gamma_T$ cancel, since $V_T^{1/3}V_T^{2/3}=V_T$, and

$$r_{\rm eq}-r_c=\frac{3\gamma_SV_S^{2/3}}{\Delta g}\left(V_S^{1/3}-V_T^{1/3}\right).$$

This is positive when T is denser. In the example $r_{\rm eq}=3(31.5-24.0)\times10^{-6}/8500\ \mathrm{m}=2.65$ nm, which is 7 % above $r_c$. A T crystallite of that radius would lower its energy by becoming S.

**Equal chemical potential.** The chemical potential $\mu_i=dG_i/dn$ is the cost of adding matter to a crystallite. From $A_i=4\pi r_i^2$ and $n=4\pi r_i^3/(3V_i)$,

$$\frac{dA_i}{dn}=\frac{8\pi r_i}{4\pi r_i^2/V_i}=\frac{2V_i}{r_i},\qquad \mu_i=g_i+\frac{2\gamma_iV_i}{r_i}.$$

The factor is 2 here and 3 in the molar energy, because $\mu_i$ is a derivative and not an average. Differentiating $G_T-G_S$ at equal $n$ gives

$$\mu_T-\mu_S=\Delta g-\frac{2}{3}Bn^{-1/3}.$$

At $n_c$, where $Bn_c^{-1/3}=\Delta g$, this equals $\Delta g/3$, or 2.83 kJ/mol. It vanishes at $n^{1/3}=\tfrac23n_c^{1/3}$, hence at $r_T=\tfrac23r_c=1.65$ nm.

Below that radius the derivative of $G_T-G_S$ is negative and above it positive, so the total advantage of T is greatest there. With $n=\tfrac{8}{27}n_c$ and $Bn_c^{2/3}=n_c\Delta g$,

$$G_T-G_S=\frac{8}{27}n_c\Delta g-\frac{4}{9}n_c\Delta g=-\frac{4}{27}n_c\Delta g.$$

In the example this is an advantage of 24.7 eV per crystallite. Between 1.65 and 2.47 nm, added matter would cost less in S, yet the crystallite as a whole has the lower energy as T. For the conversion of a whole crystallite the criterion is the total energy, and hence $r_c$.

## 7. Temperature

Suppose that the bulk enthalpy and entropy differences $\Delta h>0$ and $\Delta s$ are constant, and that the $\gamma_i$ and $V_i$ do not vary with temperature. Then $\Delta g=\Delta h-T\Delta s$. It vanishes at the bulk transformation temperature $T_0$, so $\Delta s=\Delta h/T_0$ and

$$\Delta g=\Delta h\left(1-\frac{T}{T_0}\right).$$

With $\Delta h=10$ kJ/mol, $T_0=2000$ K and $T=300$ K this gives the 8.5 kJ/mol used above. Let $r_0$ be the value of $r_c$ with $\Delta g$ replaced by $\Delta h$. Then

$$r_c(T)=\frac{r_0}{1-T/T_0}.$$

For $B>0$ the critical radius grows on heating and diverges at $T_0$, where T becomes stable in bulk. Setting $r_c(T)=r$ and solving for $T$ gives the transformation temperature of a crystallite whose radius as T is $r>r_0$:

$$T_{\rm tr}(r)=T_0\left(1-\frac{r_0}{r}\right).$$

Here $r_0=2.10$ nm. A crystallite with $r=5$ nm transforms at $2000(1-2.098/5)\ \mathrm{K}=1161$ K, far below the bulk value.

For $r<r_0$ the model makes T stable down to zero temperature. That end of the range should not be used quantitatively, because a constant $\Delta s$ is not valid there. For an oxide it is only an approximation even at room temperature. If $\gamma_i(T)$, $V_i(T)$ and $\Delta g(T)$ are known, the boxed formula holds at each temperature where $\Delta g$ and $B$ are both positive, and $r_c(T)=r$ can be solved numerically. Here $r$ is the radius as T at the transformation temperature itself; a radius measured at another temperature must first be corrected for thermal expansion.

## 8. Facets, films and constraints

**Facets.** Enlarging a shape by a factor $\lambda$ multiplies its areas by $\lambda^2$ and its volume by $\lambda^3$. For a given set of facet energies, the minimum surface energy at fixed volume is therefore $k_i(nV_i)^{2/3}$, with $k_i$ independent of size. Define

$$\bar\gamma_i=\frac{k_i}{(36\pi)^{1/3}},$$

the surface energy divided by the area of the sphere of equal volume. The derivation of Section 3 then holds with $\gamma_i\to\bar\gamma_i$, and $r_c$ is the radius of that sphere. Edge and corner energies are neglected.

As an example take a box with edges $a,a,c$, side-facet energy $\gamma_a$ and end-facet energy $\gamma_c$. At fixed volume $v=a^2c$ the surface energy is

$$F=2a^2\gamma_c+4ac\gamma_a=2a^2\gamma_c+\frac{4v\gamma_a}{a}.$$

Setting $dF/da=4a\gamma_c-4v\gamma_a/a^2=0$ gives $a^3=v\gamma_a/\gamma_c$, which is the same as $c/a=\gamma_c/\gamma_a$. The second derivative is positive, so this is a minimum. There $4ac\gamma_a=4a^2\gamma_c$, and

$$F=6a^2\gamma_c=6(\gamma_a^2\gamma_c)^{1/3}v^{2/3},\qquad \bar\gamma=\frac{6(\gamma_a^2\gamma_c)^{1/3}}{(36\pi)^{1/3}}.$$

For S let $\gamma_a=1.4$ and $\gamma_c=1.3\ \mathrm{J/m^2}$, and for T let $\gamma_a=1.0$ and $\gamma_c=1.2\ \mathrm{J/m^2}$. The aspect ratios are 0.93 and 1.20, and the effective surface energies are 1.695 and 1.318 $\mathrm{J/m^2}$. With the molar volumes of Section 3 the critical equal-volume radius is 3.05 nm. A numerical minimisation over the box shapes gives the same radius.

**Continuous film.** A grain that spans a thin film and is much wider than the film is thick does not follow the $n^{2/3}$ law. Suppose that its lateral area is fixed, so that the thickness takes up the volume change, and neglect misfit strain and grain boundaries. Let $\sigma_i$ be the sum of the energies of the upper and lower interfaces per unit area. A film of thickness $h$ in phase T contains $h/V_T$ moles per unit area, and T is favoured when

$$\frac{h}{V_T}\Delta g<\sigma_S-\sigma_T,\qquad\text{or}\qquad h<\frac{V_T(\sigma_S-\sigma_T)}{\Delta g}.$$

The interface area no longer changes in the transformation, so a higher density of T does not help, and $\sigma_T<\sigma_S$ is required. The neglect of misfit holds only if the transformation strain lies along the film normal or is relaxed. An isotropic volume mismatch of 5 % means an in-plane strain of 1.64 %. With a biaxial modulus of 400 GPa this stores $400\times10^{9}\times0.0164^2\times20\times10^{-6}\approx2.2$ kJ/mol, a quarter of $\Delta g$. It enters as $\Delta g+w_T-w_S$ and changes the critical thickness by 20 % or more. For grains whose width is comparable with the thickness, the grain-boundary energy must also be kept.

**Embedded crystallites.** In a matrix the $\gamma_i$ are interface energies. If the matrix adds a strain energy $w_i$ per mole that does not depend on size, this term is proportional to $n$, and $\Delta g$ becomes $\Delta g+w_T-w_S$. While this sum is positive the boxed formula applies, provided that the $V_i$ are the molar volumes that the phases actually have in the matrix and the $\gamma_i$ are the energies per actual area at that strain. If $\gamma_i$ refers to the unstrained interface of area $A_i$, an elastic change to the area $A_i'$ costs the interface stress $f_i$, and the interface energy is $\gamma_iA_i+f_i(A_i'-A_i)$. The constrained volumes with unchanged $\gamma_i$ are then correct only for $f_i=\gamma_i$; for $f_i=0$ the unstrained volumes are correct. The difference is first order in the misfit. A matrix bonded to the crystallite resists its change of volume, so part of the area saved by a denser T is lost. For a sphere in a large isotropic matrix that part grows with the shear modulus of the matrix and does not depend on its bulk modulus.

## 9. Elastic correction

The surface compresses the crystallite. Let its volume be $nV_i(1+\varepsilon)$ and its bulk modulus $K$, and let $\gamma_i$ per actual area stay constant, so that the surface stress equals $\gamma_i$. The area varies as $(1+\varepsilon)^{2/3}\simeq1+\tfrac23\varepsilon$. With $r_i$ still denoting the unstrained radius, the $\varepsilon$-dependent energy per mole is then

$$\frac{3\gamma_iV_i}{r_i}\cdot\frac{2\varepsilon}{3}+\frac{1}{2}KV_i\varepsilon^2=\frac{2\gamma_iV_i}{r_i}\varepsilon+\frac12KV_i\varepsilon^2.$$

Its minimum is at $\varepsilon=-2\gamma_i/(Kr_i)$, where the energy is lowered by

$$e_i=\frac{2\gamma_i^2V_i}{Kr_i^2}.$$

The molar balance becomes $\Delta g+e_S-e_T-Bn^{-1/3}=0$. To first order $n_c^{1/3}$ therefore changes by the fraction $-(e_S-e_T)/\Delta g$, and so does $r_c$ if it is still computed from $n_c$ with the unstrained $V_T$. This convention is used for the numbers below and in the numerical output. The radius of the compressed T crystallite itself is smaller by the further fraction $-\varepsilon/3=2\gamma_T/(3Kr_T)$.

With $K=200$ GPa for both phases, the pressures $2\gamma_i/r_i$ at the critical size are 1.20 GPa in S and 0.97 GPa in T. The gains are $e_S=75.1$ and $e_T=47.3$ J/mol, and the estimated shift is $-27.8/8500=-0.33$ %. Full numerical minimisation also gives $-0.33$ %, with $r_c=2.46$ nm. The compression of the T crystallite makes its actual radius a further $0.97/(3\times200)=0.16$ % smaller. The pressures are large, but the energy is second order in them, and the correction is far smaller than the effect of an uncertainty of $0.1\ \mathrm{J/m^2}$ in $\gamma_T$. In a solid the surface stress may differ from $\gamma_i$. The shift can then have either sign and amount to several per cent, so the estimate must be repeated with the actual stress.

## 10. Use in a calculation

1. Put $\Delta g$ and both $V_i$ on the same basis. Values per formula unit may replace molar values, since the factor $N_A$ cancels in $r_c$. Values per unit cell must first be divided by the number of formula units in that cell.
2. For a crystallite in a matrix, include the strain energies per mole in $\Delta g$ and use the constrained volumes for the $V_i$, with the $\gamma_i$ taken at the same strain (Section 8), provided that none of these depends on size. Otherwise solve $G_T=G_S$ at equal $n$ numerically, with the strain energies included. Check the sign of $\Delta g$. If $\Delta g<0$, T is the phase stable in bulk; exchange the labels S and T before going on. If $\Delta g=0$ there is no critical radius, and the sign of $B$ decides at every size.
3. Evaluate $\gamma_SV_S^{2/3}-\gamma_TV_T^{2/3}$. If it is not positive, report that no critical radius exists, not a negative radius.
4. Compute $r_c$ in SI units and state that it refers to phase T.
5. If more than two phases compete, compute $G_i=ng_i+(36\pi)^{1/3}\gamma_i(nV_i)^{2/3}$ for each at the same $n$ and take the lowest. A crystallite below $r_c$ prefers T to S, but a third phase may lie below both.

The numerical output lists the values at higher precision for checking an implementation.

## Calculated quantities

```
surface energy S: 1.50 J/m^2
surface energy T: 1.20 J/m^2
molar volume S: 21.0 cm^3/mol
molar volume T: 20.0 cm^3/mol
bulk enthalpy difference: 10.0 kJ/mol
bulk transformation temperature: 2000 K
temperature: 300 K
bulk Gibbs energy difference: 8.50 kJ/mol
critical radius as T, formula: 2.4677 nm
critical radius as T, direct: 2.4677 nm
critical diameter as T: 4.935 nm
radius of same matter as S: 2.5082 nm
formula units at critical size: 1895
surface term S at critical size: 37.677 kJ/mol
surface term T at critical size: 29.177 kJ/mol
upper limit of gamma_T/gamma_S: 1.0331
critical radius if gamma_T = gamma_S: 0.350 nm
bulky T test: surface energy: 1.45 J/m^2
bulky T test: molar volume: 23.0 cm^3/mol
bulky T test: gamma ratio: 0.9667
bulky T test: ratio limit: 0.9412
volume mismatch delta: 0.050
critical radius, linear in delta: 2.4706 nm
critical radius, both volumes V_T: 2.1176 nm
equal-radius estimate: 2.6471 nm
equal chemical potential radius: 1.6451 nm
mu_T - mu_S at critical size: 2.833 kJ/mol
largest advantage of T per particle: 24.74 eV
radius r_0 (dg = dh): 2.0976 nm
sample radius: 5.0 nm
transformation temperature of sample: 1161.0 K
box S side facet energy: 1.40 J/m^2
box S end facet energy: 1.30 J/m^2
box T side facet energy: 1.00 J/m^2
box T end facet energy: 1.20 J/m^2
box S aspect ratio c/a: 0.9286
box T aspect ratio c/a: 1.2000
box S effective surface energy: 1.6946 J/m^2
box T effective surface energy: 1.3184 J/m^2
box critical equal-volume radius: 3.0507 nm
bulk modulus: 200 GPa
Laplace pressure S: 1.196 GPa
Laplace pressure T: 0.973 GPa
elastic energy gain S: 75.1 J/mol
elastic energy gain T: 47.3 J/mol
critical radius with elasticity: 2.4596 nm
elastic shift, direct: -0.329 %
elastic shift, estimate: -0.327 %
```
